# A Frozen Core Is Not an Effective Core Potential: verification in Python

```python
"""Frozen core is not an effective core potential (ECP): test on NaH.

Result under test: a frozen-core correlated calculation keeps all electrons,
uses core orbitals relaxed by the molecular SCF, and keeps the inner radial
nodes of the valence orbital. The ECP used here removes the core electrons and
these nodes.

Symbols: core = Na 1s,2s,2p (5 orbitals, 10 electrons); h_eff = one-electron
operator plus the Coulomb and exchange field of the core; u(r) = r times the
radial s component of an orbital about the Na nucleus.
Energies in hartree, lengths in bohr.
"""
import numpy as np
from scipy import constants
from scipy.linalg import eigh, null_space
from pyscf import gto, scf, cc, lib

lib.num_threads(1)
N_CORE = 5
BOND, LONG_BOND = 3.6, 5.0
RATIO = 2.5
s_exponents = [0.02 * RATIO**k for k in range(16)]
p_exponents = [0.02 * RATIO**k for k in range(10)]
d_exponents = [0.125 * RATIO**k for k in range(4)]
ECP_MAX_EXPONENT = 60.0


def sodium_basis(largest=np.inf):
    shells = []
    for l, exponents in enumerate((s_exponents, p_exponents, d_exponents)):
        shells += [[l, [a, 1.0]] for a in exponents if a < largest]
    return shells


def build_nah(distance, use_ecp=False):
    largest = ECP_MAX_EXPONENT if use_ecp else np.inf
    return gto.M(atom=[["Na", (0, 0, 0)], ["H", (0, 0, distance)]],
                 unit="Bohr", verbose=0,
                 basis={"Na": sodium_basis(largest), "H": "cc-pvtz"},
                 ecp={"Na": "lanl2dz"} if use_ecp else {})


def run_rhf(mol):
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-11
    mf.kernel()
    assert mf.converged
    return mf


def free_core(charge):
    """Core orbitals of the free Na atom (charge 0) or ion (charge 1)."""
    mol = gto.M(atom=[["Na", (0, 0, 0)]], unit="Bohr", verbose=0,
                basis={"Na": sodium_basis()}, charge=charge, spin=1 - charge)
    mf = scf.ROHF(mol) if charge == 0 else scf.RHF(mol)
    mf.conv_tol = 1e-11
    mf.kernel()
    assert mf.converged
    return mf.mo_coeff[:, mf.mo_occ == 2]


def pad(core, mol):
    """Write Na-only orbitals in the NaH basis (Na functions come first)."""
    return np.vstack([core, np.zeros((mol.nao - core.shape[0], core.shape[1]))])


def fixed_core_hf(mf, core):
    """Optimise one doubly occupied valence orbital outside a fixed core."""
    overlap = mf.get_ovlp()
    values, vectors = eigh(overlap)
    root = (vectors * np.sqrt(values)) @ vectors.T
    inverse_root = (vectors / np.sqrt(values)) @ vectors.T
    outside = inverse_root @ null_space((root @ core).T)
    dm_core = 2 * core @ core.T
    core_field = np.asarray(mf.get_veff(mf.mol, dm_core))
    h_eff = mf.get_hcore() + core_field
    e_core = mf.energy_nuc() + np.sum(dm_core * (mf.get_hcore() + core_field / 2))
    h = outside.T @ h_eff @ outside
    orbital = eigh(h)[1][:, 0]
    diis = lib.diis.DIIS()
    for _ in range(100):
        dm = 2 * np.outer(orbital, orbital)
        veff = np.asarray(mf.get_veff(mf.mol, outside @ dm @ outside.T))
        fock = h + outside.T @ veff @ outside
        error = fock @ dm - dm @ fock
        energy = e_core + 0.5 * np.sum(dm * (h + fock))
        if np.linalg.norm(error) < 1e-7:
            levels, rotation = eigh(fock)
            return energy, e_core, h_eff, outside @ rotation, levels
        orbital = eigh(diis.update(fock, error))[1][:, 0]
    raise RuntimeError("fixed-core SCF did not converge")


def valence_full_ci(mf, solution):
    """Lowest two-electron singlet in the field of the core (Davidson)."""
    _, e_core, h_eff, orbitals, levels = solution
    h = orbitals.T @ h_eff @ orbitals

    def apply_hamiltonian(c):
        exchange = mf.get_jk(mf.mol, orbitals @ c @ orbitals.T)[1]
        return h @ c + c @ h + orbitals.T @ exchange @ orbitals

    gaps = levels[:, None] + levels[None, :] - 2 * levels[0]
    start = np.zeros_like(h)
    start[0, 0] = 1.0
    trial, image = [start], []
    for _ in range(60):
        image.append(apply_hamiltonian(trial[-1]))
        small = np.array([[np.sum(a * b) for b in image] for a in trial])
        roots, mix = eigh((small + small.T) / 2)
        residual = sum(y * (b - roots[0] * a)
                       for y, a, b in zip(mix[:, 0], trial, image))
        if np.linalg.norm(residual) < 1e-6:
            return e_core + roots[0]
        new = residual / (gaps + 0.3)
        for _ in range(2):
            for a in trial:
                new = new - np.sum(a * new) * a
        trial.append(new / np.linalg.norm(new))
    raise RuntimeError("valence CI did not converge")


radii = np.linspace(0.005, 2.5, 500)
cosines, weights = np.polynomial.legendre.leggauss(24)


def s_component(mol, coefficients):
    """u(r) about Na; the sigma orbitals need only a polar-angle average."""
    r, c = np.meshgrid(radii, cosines, indexing="ij")
    points = np.stack([r * np.sqrt(1 - c**2), 0 * r, r * c], axis=-1)
    values = mol.eval_gto("GTOval_sph", points.reshape(-1, 3)) @ coefficients
    values = values.reshape(len(radii), len(cosines), -1)
    average = 0.5 * np.einsum("rck,c->rk", values, weights)
    return np.sqrt(4 * np.pi) * radii[:, None] * average


def find_nodes(u):
    """Sign changes between lobes above 1 percent of the largest |u|."""
    kept = np.flatnonzero(np.abs(u) > 0.01 * np.abs(u).max())
    return [radii[i] - u[i] * (radii[j] - radii[i]) / (u[j] - u[i])
            for i, j in zip(kept[:-1], kept[1:]) if u[i] * u[j] < 0]


def opposite_lobe(u):
    """Largest |u| of sign opposite to the outer part, relative to max |u|.

    Both are taken on the radial grid, which ends before the outer maximum of u.
    """
    return max(0.0, np.max(-u * np.sign(u[-1]))) / np.abs(u).max()


# All-electron SCF and correlated energies
mol = build_nah(BOND)
mf = run_rhf(mol)
frozen = cc.CCSD(mf, frozen=N_CORE)
frozen.conv_tol = 1e-9
frozen.conv_tol_normt = 1e-7
frozen.kernel()
full = cc.CCSD(mf)
full.kernel()
assert frozen.converged and full.converged

# The frozen-core energy equals a two-electron problem in the core field
relaxed = fixed_core_hf(mf, mf.mo_coeff[:, :N_CORE])
assert abs(relaxed[0] - mf.e_tot) < 1e-7
e_ci_relaxed = valence_full_ci(mf, relaxed)
assert abs(e_ci_relaxed - frozen.e_tot) < 1e-6

# Core relaxation relative to free-atom and free-ion cores
atom_core, ion_core = free_core(0), free_core(1)
assert atom_core.shape[1] == ion_core.shape[1] == N_CORE
atom_in_mol = pad(atom_core, mol)
with_atom_core = fixed_core_hf(mf, atom_in_mol)
with_ion_core = fixed_core_hf(mf, pad(ion_core, mol))
relax_atom = with_atom_core[0] - mf.e_tot
relax_ion = with_ion_core[0] - mf.e_tot
e_ci_atom = valence_full_ci(mf, with_atom_core)
relax_ci = e_ci_atom - e_ci_relaxed
occupied = mf.mo_coeff[:, :N_CORE + 1]
projection = occupied.T @ mf.get_ovlp() @ atom_in_mol
missing_weight = N_CORE - np.sum(projection**2)
mol_long = build_nah(LONG_BOND)
mf_long = run_rhf(mol_long)
relax_long = fixed_core_hf(mf_long, pad(atom_core, mol_long))[0] - mf_long.e_tot
assert relax_atom > 1e-5 and relax_ion > 1e-5 and relax_ci > 1e-5
assert missing_weight > 1e-6
assert relax_long < relax_atom

# ECP calculation and comparison of the valence orbitals
mol_ecp = build_nah(BOND, use_ecp=True)
mf_ecp = run_rhf(mol_ecp)
cc_ecp = cc.CCSD(mf_ecp)
cc_ecp.kernel()
assert cc_ecp.converged
assert mol.nelectron - mol_ecp.nelectron == 2 * N_CORE
pseudo = mf_ecp.mo_coeff[:, :1]
u_full = s_component(mol, mf.mo_coeff[:, N_CORE:N_CORE + 1])[:, 0]
u_pseudo = s_component(mol_ecp, pseudo)[:, 0]
cross = gto.intor_cross("int1e_ovlp", mol, mol_ecp)
core_overlap = (atom_in_mol.T @ cross @ pseudo)[:, 0]
u_restored = u_pseudo - s_component(mol, atom_in_mol) @ core_overlap
nodes_full, nodes_pseudo = find_nodes(u_full), find_nodes(u_pseudo)
nodes_restored = find_nodes(u_restored)
assert len(nodes_full) == 2
assert len(nodes_pseudo) == 0
assert len(nodes_restored) == 2
assert np.sum(core_overlap**2) > 1e-5


def density_at_sodium(molecule, dm):
    ao = molecule.eval_gto("GTOval_sph", np.zeros((1, 3)))[0]
    return ao @ dm @ ao


rho_full = density_at_sodium(mol, mf.make_rdm1())
rho_ecp = density_at_sodium(mol_ecp, mf_ecp.make_rdm1())
assert rho_full > 100 * rho_ecp

hartree_kj = (constants.physical_constants["Hartree energy"][0]
              * constants.N_A / 1000)
print(f"NaH bond length: {BOND:.1f} bohr; longer bond: {LONG_BOND:.1f} bohr")
print(f"Basis functions, all-electron / ECP: {mol.nao} / {mol_ecp.nao}")
print(f"Electrons in SCF, all-electron / ECP: {mol.nelectron} / {mol_ecp.nelectron}")
print(f"RHF energy, all-electron: {mf.e_tot:.6f} hartree")
print(f"Frozen-core CCSD correlation energy: {frozen.e_corr:.6f} hartree")
print(f"Frozen-core CCSD total energy: {frozen.e_tot:.6f} hartree")
print(f"Two-electron full CI in core field, total: {e_ci_relaxed:.6f} hartree")
print(f"Difference of these two totals: {abs(e_ci_relaxed-frozen.e_tot):.1e} hartree")
print(f"All-electron CCSD correlation energy: {full.e_corr:.6f} hartree")
print(f"Correlation omitted by frozen core: {full.e_corr-frozen.e_corr:.6f} hartree")
print(f"RHF energy with fixed free-atom core: {with_atom_core[0]:.6f} hartree")
print(f"Core relaxation energy, free-atom core: {relax_atom:.6f} hartree")
print(f"  the same, converted: {relax_atom*hartree_kj:.2f} kJ/mol")
print(f"Core relaxation energy, free-ion core: {relax_ion:.6f} hartree")
print(f"Core relaxation, free-atom core, longer bond: {relax_long:.6f} hartree")
print(f"Full CI total with fixed free-atom core: {e_ci_atom:.6f} hartree")
print(f"Rise of full CI total from fixing atomic core: {relax_ci:.6f} hartree")
print(f"Atomic-core weight outside occupied space: {missing_weight:.2e} (of 5)")
print(f"RHF energy, ECP (different zero): {mf_ecp.e_tot:.6f} hartree")
print(f"CCSD correlation energy, ECP: {cc_ecp.e_corr:.6f} hartree")
print(f"Inner s-component nodes, all-electron valence orbital: {len(nodes_full)}")
print("  node radii: " + ", ".join(f"{x:.3f}" for x in nodes_full) + " bohr")
print(f"Inner s-component nodes, ECP valence orbital: {len(nodes_pseudo)}")
print(f"Opposite-sign lobe / max |u| on grid, all-electron: {opposite_lobe(u_full):.4f}")
print(f"Opposite-sign lobe / max |u| on grid, ECP: {opposite_lobe(u_pseudo):.4f}")
print(f"Overlap of ECP orbital with atomic 1s: {abs(core_overlap[0]):.5f}")
print(f"Overlap of ECP orbital with atomic 2s: {abs(core_overlap[1]):.5f}")
print(f"Total weight of ECP orbital in atomic core: {np.sum(core_overlap**2):.5f}")
print(f"Inner s-component nodes after removing core part: {len(nodes_restored)}")
print("  node radii: " + ", ".join(f"{x:.3f}" for x in nodes_restored) + " bohr")
print(f"RHF density at Na nucleus, all-electron: {rho_full:.1f} bohr^-3")
print(f"RHF density at Na nucleus, ECP: {rho_ecp:.2e} bohr^-3")
print("verified")
```

Running it gives:

```
NaH bond length: 3.6 bohr; longer bond: 5.0 bohr
Basis functions, all-electron / ECP: 80 / 70
Electrons in SCF, all-electron / ECP: 12 / 2
RHF energy, all-electron: -162.382976 hartree
Frozen-core CCSD correlation energy: -0.035874 hartree
Frozen-core CCSD total energy: -162.418850 hartree
Two-electron full CI in core field, total: -162.418850 hartree
Difference of these two totals: 3.6e-10 hartree
All-electron CCSD correlation energy: -0.304449 hartree
Correlation omitted by frozen core: -0.268575 hartree
RHF energy with fixed free-atom core: -162.381563 hartree
Core relaxation energy, free-atom core: 0.001413 hartree
  the same, converted: 3.71 kJ/mol
Core relaxation energy, free-ion core: 0.001608 hartree
Core relaxation, free-atom core, longer bond: 0.000852 hartree
Full CI total with fixed free-atom core: -162.417607 hartree
Rise of full CI total from fixing atomic core: 0.001243 hartree
Atomic-core weight outside occupied space: 2.84e-04 (of 5)
RHF energy, ECP (different zero): -0.713461 hartree
CCSD correlation energy, ECP: -0.036226 hartree
Inner s-component nodes, all-electron valence orbital: 2
  node radii: 0.194, 1.044 bohr
Inner s-component nodes, ECP valence orbital: 0
Opposite-sign lobe / max |u| on grid, all-electron: 0.3316
Opposite-sign lobe / max |u| on grid, ECP: 0.0000
Overlap of ECP orbital with atomic 1s: 0.00123
Overlap of ECP orbital with atomic 2s: 0.08951
Total weight of ECP orbital in atomic core: 0.01250
Inner s-component nodes after removing core part: 2
  node radii: 0.195, 1.070 bohr
RHF density at Na nucleus, all-electron: 793.5 bohr^-3
RHF density at Na nucleus, ECP: 9.64e-09 bohr^-3
verified
```
